# Quantum Correction of Stable Modes to Vineyard's Rate: test program

```python
"""
Result under test: quantising the stable modes of harmonic transition-state
theory changes the logarithm of Vineyard's rate, at leading order, by
    S / (24 (kT)^2),   S = sum_min (hbar w)^2 - sum_saddle (hbar w')^2,
where the saddle sum omits the unstable mode.  Equivalently S is the trace
difference of the mass-weighted Hessians minus (hbar w_b)^2, with -w_b^2 the
unstable curvature.  The classical barrier is the same in both rates.

Example: vacancy hop in an fcc Morse crystal with rough copper-like parameters.
Lengths are in angstrom, potential energies in eV, mode quanta in meV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar
from scipy.special import expit

WELL_DEPTH = 0.34       # eV
INVERSE_RANGE = 1.36    # 1/angstrom
PAIR_DISTANCE = 2.87    # angstrom
CUTOFF = 6.5            # angstrom
MASS_U = 63.5           # atomic mass units
T_COLD, T_USE, T_TEST = 100.0, 378.0, 573.0
EXPANSION = 0.005       # rough linear thermal expansion up to use temperature
VALENCE = 5.0           # rough magnitude of the effective charge number
RESISTIVITY = 2.5e-8    # ohm m
CURRENT_DENSITY = 1e10  # A/m^2, equal to 1 MA/cm^2

K_MEV = const.k / const.e * 1e3
H_MEV_S = const.h / const.e * 1e3
# converts a force constant in eV/angstrom^2 to (hbar w)^2 in meV^2
TO_MEV2 = (const.hbar**2 * const.e / 1e-20 / (MASS_U * const.atomic_mass)
           / (1e-3 * const.e)**2)


def morse(r):
    """Morse energy and its first two derivatives."""
    e = np.exp(-INVERSE_RANGE * (r - PAIR_DISTANCE))
    return (WELL_DEPTH * (e * e - 2 * e),
            -2 * INVERSE_RANGE * WELL_DEPTH * (e * e - e),
            2 * INVERSE_RANGE**2 * WELL_DEPTH * (2 * e * e - e))


PHI_CUT, SLOPE_CUT, _ = morse(CUTOFF)


def pair_terms(r):
    """Morse pair with energy and force shifted to zero at the cutoff."""
    inside = r < CUTOFF
    phi, slope, curvature = morse(r)
    phi = phi - PHI_CUT - (r - CUTOFF) * SLOPE_CUT
    return phi * inside, (slope - SLOPE_CUT) * inside, curvature * inside


def separations(pos, box):
    d = pos[:, None, :] - pos[None, :, :]
    d -= box * np.round(d / box)
    r = np.sqrt((d * d).sum(axis=2))
    np.fill_diagonal(r, 2 * CUTOFF)
    return d, r


def energy_gradient(pos, box):
    d, r = separations(pos, box)
    phi, slope, _ = pair_terms(r)
    return 0.5 * phi.sum(), ((slope / r)[:, :, None] * d).sum(axis=1)


def hessian(pos, box):
    d, r = separations(pos, box)
    _, slope, curvature = pair_terms(r)
    n = d / r[:, :, None]
    across = slope / r
    blocks = -((curvature - across)[:, :, None, None]
               * n[:, :, :, None] * n[:, :, None, :]
               + across[:, :, None, None] * np.eye(3))
    index = np.arange(len(pos))
    blocks[index, index] = -blocks.sum(axis=1)
    return blocks.transpose(0, 2, 1, 3).reshape(3 * len(pos), 3 * len(pos))


def fcc(cells, a):
    basis = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
    corners = np.array([[i, j, k] for i in range(cells)
                        for j in range(cells) for k in range(cells)])
    return a * (corners[:, None, :] + basis[None, :, :]).reshape(-1, 3)


def stationary(start, box):
    """Newton search; atom 0 is held only to remove uniform translation."""
    pos = start.copy()
    for _ in range(50):
        _, gradient = energy_gradient(pos, box)
        if np.abs(gradient).max() < 1e-10:
            break
        step = -np.linalg.solve(hessian(pos, box)[3:, 3:],
                                gradient[1:].ravel())
        step *= min(1.0, 0.2 / np.abs(step).max())
        pos[1:] += step.reshape(-1, 3)
    assert np.abs(energy_gradient(pos, box)[1]).max() < 1e-8
    return pos


def vacancy_states(cells, a):
    """Relaxed vacancy minimum, symmetric saddle, box and barrier in eV."""
    box = cells * a
    start = np.delete(fcc(cells, a), 1, axis=0)
    low = stationary(start, box)
    start[0] = [0.25 * a, 0.25 * a, 0.0]
    high = stationary(start, box)
    barrier = energy_gradient(high, box)[0] - energy_gradient(low, box)[0]
    return low, high, box, barrier


def stable_squares(h, unstable):
    """Squared stable quanta in meV^2, and the squared barrier quantum."""
    values = np.linalg.eigvalsh(h) * TO_MEV2
    assert np.abs(values[unstable:unstable + 3]).max() < 1e-5
    assert values[unstable + 3] > 0.1
    if unstable:
        assert values[0] < -0.1
    return values[unstable + 3:], -values[0] if unstable else 0.0


def log_vineyard(low, high, barrier, kt):
    return (0.5 * np.log(low).sum() - 0.5 * np.log(high).sum()
            - np.log(H_MEV_S) - 1e3 * barrier / kt)


def log_quantum(low, high, barrier, kt):
    def log_q(squares):
        return -np.log(2 * np.sinh(np.sqrt(squares) / (2 * kt))).sum()
    return (np.log(kt / H_MEV_S) + log_q(high) - log_q(low)
            - 1e3 * barrier / kt)


# One oscillator: levels from a grid Hamiltonian, classical phase-space integral.
x_mode, spacing = 0.9, 0.2
grid = np.arange(-60, 61) * spacing
gap = np.arange(121)[:, None] - np.arange(121)[None, :]
safe_gap = np.where(gap == 0, 1, gap)
kinetic = np.where(gap == 0, np.pi**2 / 6,
                   np.where(gap % 2 == 0, 1.0, -1.0) / safe_gap**2) / spacing**2
levels = np.linalg.eigvalsh(kinetic + np.diag(grid**2 / 2))
gaussian = quad(lambda q: np.exp(-x_mode * q * q / 2), -15, 15, points=[0])[0]
log_mode = np.log(np.exp(-x_mode * levels).sum() / (gaussian**2 / (2 * np.pi)))
series_mode = -x_mode**2 / 24 + x_mode**4 / 2880
assert abs(log_mode - series_mode) < x_mode**6 / 181440 + 1e-9

# Vineyard's formula against the full classical flux in a 2D anharmonic well.
# Unit mass and barrier; transverse force constant 4 at minimum, 9 at saddle.
s_axis, y_axis = np.linspace(-2.5, 0, 1001), np.linspace(-1, 1, 801)
ds, dy = s_axis[1] - s_axis[0], y_axis[1] - y_axis[0]
flux_errors = []
for beta in (200.0, 400.0):
    bump = (s_axis[:, None]**2 - 1)**2
    surface = bump + 0.5 * (4 + 5 * bump) * y_axis[None, :]**2
    well = np.exp(-beta * surface).sum() * ds * dy
    gate = np.exp(-beta * (surface[-1] - 1)).sum() * dy
    scaled_rate = gate / well / np.sqrt(2 * np.pi * beta)
    harmonic = np.sqrt(8) * np.sqrt(4) / np.sqrt(9) / (2 * np.pi)
    flux_errors.append(abs(scaled_rate / harmonic - 1))
assert flux_errors[1] < 1e-3 and flux_errors[1] < 0.6 * flux_errors[0]

# Model crystal, relaxed vacancy minimum and saddle.
CELLS = 4
lattice = minimize_scalar(lambda a: energy_gradient(fcc(CELLS, a), CELLS * a)[0],
                          bounds=(3.4, 3.8), method="bounded",
                          options={"xatol": 1e-9}).x
assert 3.41 < lattice < 3.79
pos_min, pos_sad, box, barrier = vacancy_states(CELLS, lattice)
h_min, h_sad = hessian(pos_min, box), hessian(pos_sad, box)
sq_min, _ = stable_squares(h_min, 0)
sq_sad, sq_barrier = stable_squares(h_sad, 1)
assert len(sq_min) == len(sq_sad) + 1 and barrier > 0

# Forces and Hessian against finite differences at a displaced configuration.
rng = np.random.default_rng(4)
trial = pos_sad + 0.01 * rng.normal(size=pos_sad.shape)
direction = rng.normal(size=pos_sad.shape)
direction /= np.linalg.norm(direction)
e_plus, g_plus = energy_gradient(trial + 1e-4 * direction, box)
e_minus, g_minus = energy_gradient(trial - 1e-4 * direction, box)
slope_here = (energy_gradient(trial, box)[1] * direction).sum()
assert abs((e_plus - e_minus) / 2e-4 - slope_here) < 1e-5
action = hessian(trial, box) @ direction.ravel()
difference = ((g_plus - g_minus) / 2e-4).ravel()
assert np.linalg.norm(action - difference) < 1e-3 * np.linalg.norm(action)

# Both sides of the saddle run down to a vacancy minimum of the same energy.
unstable_vector = eigh(h_sad, subset_by_index=[0, 0])[1][:, 0].reshape(-1, 3)
e_min = energy_gradient(pos_min, box)[0]


def shifted_energy(flat):
    energy, gradient = energy_gradient(flat.reshape(-1, 3), box)
    return energy - e_min, gradient.ravel()


jumper_ends = []
for side in (1, -1):
    descent = minimize(shifted_energy,
                       (pos_sad + 0.3 * side * unstable_vector).ravel(),
                       jac=True, method="L-BFGS-B",
                       options={"ftol": 1e-13, "gtol": 1e-5, "maxiter": 600})
    assert abs(descent.fun) < 1e-3
    end = descent.x.reshape(-1, 3)
    jumper_ends.append(end[0] - end[1:].mean(axis=0))
jump_length = np.linalg.norm(jumper_ends[0] - jumper_ends[1])
assert abs(jump_length / (lattice / np.sqrt(2)) - 1) < 0.1

# Leading coefficient from traces, with no stable frequency used.
trace_min, trace_sad = TO_MEV2 * np.trace(h_min), TO_MEV2 * np.trace(h_sad)
s_stable = trace_min - trace_sad - sq_barrier
fourth = (TO_MEV2**2 * ((h_min**2).sum() - (h_sad**2).sum()) + sq_barrier**2)


def exact_shift(kt):
    return (log_quantum(sq_min, sq_sad, barrier, kt)
            - log_vineyard(sq_min, sq_sad, barrier, kt))


results = []
for temperature in (T_COLD, T_USE, T_TEST):
    kt = K_MEV * temperature
    exact, leading = exact_shift(kt), s_stable / (24 * kt**2)
    quartic = -fourth / (2880 * kt**4)
    bound = max((sq_min**3).sum(), (sq_sad**3).sum()) / (181440 * kt**6)
    assert abs(exact - leading - quartic) <= bound + 1e-8
    results.append((temperature, exact, leading, quartic, bound))
kt_hot = 30 * K_MEV * T_USE
assert abs(exact_shift(kt_hot) / (s_stable / (24 * kt_hot**2)) - 1) < 0.01


# Apparent activation energy by differentiating the full quantum log rate.
def activation_shift(kt):
    b, db = 1 / kt, 1e-3 / kt
    return -(exact_shift(1 / (b + db)) - exact_shift(1 / (b - db))) / (2 * db)


assert abs(activation_shift(kt_hot) / (-s_stable / (12 * kt_hot)) - 1) < 0.01

# Tunnelling through the parabolic barrier, from the transmission probability.
kt_use = K_MEV * T_USE
x_barrier = np.sqrt(sq_barrier) / kt_use
assert x_barrier < 2


def transmitted(u):
    return np.exp(-u) * expit(2 * np.pi * u / x_barrier)


tunnel_factor = sum(quad(transmitted, lo, hi, limit=200)[0]
                    for lo, hi in ((-20, -5), (-5, 0), (0, 5), (5, 45)))
assert abs(tunnel_factor - (x_barrier / 2) / np.sin(x_barrier / 2)) < 1e-6

# Quantum correction to the vacancy concentration at fixed lattice constant,
# leaving out the work of the quantum pressure on the added site.
h_perfect = hessian(fcc(CELLS, lattice), box)
sq_perfect, _ = stable_squares(h_perfect, 0)
site_ratio = len(pos_min) / (len(pos_min) + 1)


def vacancy_shift(kt):
    def excess(squares):
        y = np.sqrt(squares) / (2 * kt)
        return np.log(np.sinh(y) / y).sum()
    return site_ratio * excess(sq_perfect) - excess(sq_min)


s_vacancy = site_ratio * TO_MEV2 * np.trace(h_perfect) - trace_min
assert abs(vacancy_shift(kt_hot) / (s_vacancy / (24 * kt_hot**2)) - 1) < 0.01

# Thermal expansion: the classical rate recomputed in an expanded crystal.
low_x, high_x, box_x, barrier_x = vacancy_states(CELLS, lattice * (1 + EXPANSION))
sq_low_x, _ = stable_squares(hessian(low_x, box_x), 0)
sq_high_x, _ = stable_squares(hessian(high_x, box_x), 1)
expansion_shift = (log_vineyard(sq_low_x, sq_high_x, barrier_x, kt_use)
                   - log_vineyard(sq_min, sq_sad, barrier, kt_use))


# Anharmonicity of the jumping atom with all other atoms frozen.
def frozen_anharmonicity(pos, h, axes):
    line = np.linspace(-0.35, 0.35, 29)
    mesh = np.meshgrid(*([line] * len(axes)), indexing="ij")
    points = np.stack([m.ravel() for m in mesh], axis=1) @ axes

    def energies(shifts):
        d = pos[0] + shifts[:, None, :] - pos[None, 1:, :]
        d -= box * np.round(d / box)
        return pair_terms(np.sqrt((d * d).sum(axis=2)))[0].sum(axis=1)

    origin = energies(np.zeros((1, 3)))[0]
    total = sum(np.exp(-(energies(part) - origin) * 1e3 / kt_use).sum()
                for part in np.array_split(points, 30))
    total *= (line[1] - line[0])**len(axes)
    stiffness = axes @ h[:3, :3] @ axes.T
    gaussian_value = ((2 * np.pi * kt_use * 1e-3)**(len(axes) / 2)
                      / np.sqrt(np.linalg.det(stiffness)))
    return np.log(total / gaussian_value)


gate_axes = np.array([[1 / np.sqrt(2), -1 / np.sqrt(2), 0], [0, 0, 1.0]])
anharmonic_shift = (frozen_anharmonicity(pos_sad, h_sad, gate_axes)
                    - frozen_anharmonicity(pos_min, h_min, np.eye(3)))

# Finite-cell effect from a larger periodic crystal.
low_5, high_5, box_5, barrier_5 = vacancy_states(5, lattice)
h_low_5, h_high_5 = hessian(low_5, box_5), hessian(high_5, box_5)
lowest_5 = eigh(h_high_5, eigvals_only=True, subset_by_index=[0, 0])[0]
assert lowest_5 < 0
s_stable_5 = TO_MEV2 * (np.trace(h_low_5) - np.trace(h_high_5) + lowest_5)

# Which atoms supply the trace difference.
site_min = TO_MEV2 * np.diag(h_min).reshape(-1, 3).sum(axis=1)
site_sad = TO_MEV2 * np.diag(h_sad).reshape(-1, 3).sum(axis=1)
distance_sad = separations(pos_sad, box)[1][0]
gate_atoms = np.argsort(distance_sad)[:4]
gate_change = (site_min - site_sad)[gate_atoms].sum()
jumper_change = site_min[0] - site_sad[0]
other_change = trace_min - trace_sad - gate_change - jumper_change
tilt = (VALENCE * RESISTIVITY * CURRENT_DENSITY
        * lattice / (2 * np.sqrt(2)) * 1e-10)
log_rate = log_vineyard(sq_min, sq_sad, barrier, kt_use)
prefactor = np.exp(log_rate + 1e3 * barrier / kt_use)

print(f"Morse depth {WELL_DEPTH} eV, inverse range {INVERSE_RANGE} 1/A")
print(f"Morse distance {PAIR_DISTANCE} A, cutoff {CUTOFF} A, mass {MASS_U} u")
print(f"one mode, x = {x_mode}: ln(Qquantum/Qclassical) = {log_mode:.7f}")
print(f"one mode, two-term series = {series_mode:.7f}")
print(f"2D flux test, relative errors = {flux_errors[0]:.2e}, {flux_errors[1]:.2e}")
print(f"lattice constant = {lattice:.4f} A; atoms in cell = {len(pos_min)}")
print(f"jump length = {jump_length:.4f} A")
print(f"gate atom distance at saddle = {distance_sad[gate_atoms[0]]:.4f} A")
print(f"classical barrier = {barrier:.4f} eV")
print(f"stable modes: minimum {len(sq_min)}, saddle {len(sq_sad)}")
print(f"highest quantum: minimum {np.sqrt(sq_min[-1]):.2f} meV")
print(f"highest quantum: saddle {np.sqrt(sq_sad[-1]):.2f} meV")
print(f"barrier quantum hbar*w_b = {np.sqrt(sq_barrier):.3f} meV")
print(f"sum of squares, minimum = {sq_min.sum():.2f} meV^2")
print(f"sum of squares, stable saddle = {sq_sad.sum():.2f} meV^2")
print(f"difference S from traces = {s_stable:.2f} meV^2")
print(f"full trace difference = {trace_min - trace_sad:.2f} meV^2")
print(f"  part from jumping atom = {jumper_change:.2f} meV^2")
print(f"  part from four gate atoms = {gate_change:.2f} meV^2")
print(f"  part from all other atoms = {other_change:.2f} meV^2")
print(f"Vineyard prefactor = {prefactor * 1e-12:.3f} THz")
print(f"Vineyard rate at {T_USE:.0f} K = {np.exp(log_rate):.4e} 1/s")
for temperature, exact, leading, quartic, bound in results:
    print(f"T = {temperature:.0f} K: kT = {K_MEV * temperature:.3f} meV")
    print(f"  ln(kq/kV): full {exact:.6f}, leading {leading:.6f}")
    print(f"  quartic term {quartic:.6f}, remainder bound {bound:.2e}")
print(f"rate factor kq/kV at use = {np.exp(results[1][1]):.5f}")
print(f"change of ln(test rate/use rate) = {results[2][1] - results[1][1]:.5f}")
print(f"activation shift at use: full {activation_shift(kt_use):.4f} meV")
print(f"activation shift at use: leading {-s_stable / (12 * kt_use):.4f} meV")
top = np.sqrt(max(sq_min[-1], sq_sad[-1]))
print(f"series converges mode by mode above {top / (2 * np.pi * K_MEV):.1f} K")
print(f"Neglected effects on ln(rate) at {T_USE:.0f} K:")
print(f"  parabolic tunnelling = {np.log(tunnel_factor):.6f}")
print(f"  its leading term = {x_barrier**2 / 24:.6f}")
print(f"  {100 * EXPANSION:.1f} % linear expansion = {expansion_shift:.4f}")
print(f"  barrier in expanded crystal = {barrier_x:.4f} eV")
print(f"  frozen-lattice anharmonicity = {anharmonic_shift:.4f}")
print(f"quantum change of ln(vacancy conc.), fixed lattice constant = {vacancy_shift(kt_use):.5f}")
print(f"sum for self-diffusion, fixed lattice constant, no tunnelling = "
      f"{vacancy_shift(kt_use) + results[1][1]:.5f}")
print(f"larger cell, {len(low_5)} atoms: barrier = {barrier_5:.4f} eV")
print(f"larger cell: S = {s_stable_5:.2f} meV^2")
print(f"larger cell: leading ln shift = {s_stable_5 / (24 * kt_use**2):.6f}")
print(f"inputs: charge number {VALENCE:.0f}, {RESISTIVITY * 1e8:.1f} uohm cm, "
      f"{CURRENT_DENSITY * 1e-10:.0f} MA/cm2")
print(f"electromigration barrier tilt = {tilt:.3e} eV")
print(f"  tilt divided by kT = {1e3 * tilt / kt_use:.3e}")
print(f"barrier error equal to correction = {abs(results[1][1]) * kt_use:.3f} meV")
print("all assertions hold")
```

It prints:

```
Morse depth 0.34 eV, inverse range 1.36 1/A
Morse distance 2.87 A, cutoff 6.5 A, mass 63.5 u
one mode, x = 0.9: ln(Qquantum/Qclassical) = -0.0335251
one mode, two-term series = -0.0335222
2D flux test, relative errors = 6.14e-04, 3.10e-04
lattice constant = 3.7207 A; atoms in cell = 255
jump length = 2.5145 A
gate atom distance at saddle = 2.4493 A
classical barrier = 0.7121 eV
stable modes: minimum 762, saddle 761
highest quantum: minimum 39.33 meV
highest quantum: saddle 40.70 meV
barrier quantum hbar*w_b = 11.025 meV
sum of squares, minimum = 494723.03 meV^2
sum of squares, stable saddle = 495156.51 meV^2
difference S from traces = -433.48 meV^2
full trace difference = -311.93 meV^2
  part from jumping atom = 320.27 meV^2
  part from four gate atoms = -946.12 meV^2
  part from all other atoms = 313.92 meV^2
Vineyard prefactor = 6.986 THz
Vineyard rate at 378 K = 2.2353e+03 1/s
T = 100 K: kT = 8.617 meV
  ln(kq/kV): full -0.130224, leading -0.243226
  quartic term 0.165040, remainder bound 6.50e+00
T = 378 K: kT = 32.574 meV
  ln(kq/kV): full -0.016239, leading -0.017023
  quartic term 0.000808, remainder bound 2.23e-03
T = 573 K: kT = 49.377 meV
  ln(kq/kV): full -0.007257, leading -0.007408
  quartic term 0.000153, remainder bound 1.84e-04
rate factor kq/kV at use = 0.98389
change of ln(test rate/use rate) = 0.00898
activation shift at use: full 1.0085 meV
activation shift at use: leading 1.1090 meV
series converges mode by mode above 75.2 K
Neglected effects on ln(rate) at 378 K:
  parabolic tunnelling = 0.004778
  its leading term = 0.004773
  0.5 % linear expansion = 0.2804
  barrier in expanded crystal = 0.7020 eV
  frozen-lattice anharmonicity = 0.0031
quantum change of ln(vacancy conc.), fixed lattice constant = 0.09823
sum for self-diffusion, fixed lattice constant, no tunnelling = 0.08199
larger cell, 499 atoms: barrier = 0.7140 eV
larger cell: S = -439.55 meV^2
larger cell: leading ln shift = -0.017261
inputs: charge number 5, 2.5 uohm cm, 1 MA/cm2
electromigration barrier tilt = 1.644e-07 eV
  tilt divided by kT = 5.048e-06
barrier error equal to correction = 0.529 meV
all assertions hold
```
